# Bales–Zangwill meandering of growing steps fed from the lower terrace: test program

```python
"""Meandering of a train of steps that capture adatoms only from the lower terrace.

Result under test, with x = q*l and time in units of 1/(Omega*F):
  rate = x*tanh(x) - 1 + exp(i*phase)/cosh(x) - S*x**3*tanh(x) - S*R*x**4
q: wavenumber along the step; l: terrace width; phase: shift between neighbours
F: flux per area; Omega: area per atom; D: terrace diffusion coefficient
c_eq: adatom density at a straight step; Gamma = Omega*stiffness/(k*T)
S = D*c_eq*Gamma/(F*l**3): strength of the stiffness
R = P/(D*c_eq*l): edge diffusion (conductance P) relative to terrace diffusion
The reference is a spectral solution of the full problem between bent steps.
Scaled units there: length l, adatom density F*l**2/D (measured from c_eq).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar


def formula_rate(x, phase, S, R=0.0):
    return (x*np.tanh(x) - 1 + np.exp(1j*phase)/np.cosh(x)
            - S*x**3*np.tanh(x) - S*R*x**4)


def solve_terrace(x, phase, S, d_low=0.0, d_up=np.inf, R=0.0, amp=1e-4):
    """Return growth rate, mean step speed, mean density at the far edge.

    d_low, d_up: attachment lengths D/k for capture from the lower and
    upper terrace; zero is fast attachment, infinity is no capture.
    """
    nx, ns = 9, 16
    k = np.arange(nx)
    theta = 2*np.pi*k/nx
    delta = theta[:, None] - theta[None, :]
    sign = (-1.0)**np.abs(k[:, None] - k[None, :])
    dx = 0.5*x*sign/np.sin((delta + np.pi*np.eye(nx))/2)
    np.fill_diagonal(dx, 0.0)

    j = np.arange(ns + 1)
    z = np.cos(np.pi*j/ns)
    weight = np.ones(ns + 1)
    weight[[0, -1]] = 2
    weight *= (-1.0)**j
    ds = np.outer(weight, 1/weight)/(z[:, None] - z[None, :] + np.eye(ns + 1))
    ds -= np.diag(ds.sum(axis=1))
    ds *= 2
    s = (1 + z)/2

    low = amp*np.cos(theta)
    up = 1 + amp*np.cos(theta + phase)
    low_x, up_x = dx @ low, dx @ up
    height = up - low
    s_x = -(low_x[:, None] + s*(up_x - low_x)[:, None])/height[:, None]
    ds_full = np.kron(np.eye(nx), ds)
    grad_x = np.kron(dx, np.eye(ns + 1)) + s_x.ravel()[:, None]*ds_full
    grad_y = ds_full/np.repeat(height, ns + 1)[:, None]
    matrix = grad_x @ grad_x + grad_y @ grad_y
    rhs = -np.ones(nx*(ns + 1))

    top = k*(ns + 1)
    bottom = top + ns
    identity = np.eye(nx*(ns + 1))
    root_low, root_up = np.sqrt(1 + low_x**2), np.sqrt(1 + up_x**2)
    curv_low = -(dx @ low_x)/root_low**3
    curv_up = -(dx @ up_x)/root_up**3
    flow_low = grad_y[bottom] - low_x[:, None]*grad_x[bottom]
    flow_up = grad_y[top] - up_x[:, None]*grad_x[top]
    if np.isinf(d_low):
        matrix[bottom], rhs[bottom] = flow_low, 0.0
    else:
        matrix[bottom] = identity[bottom] - d_low*flow_low/root_low[:, None]
        rhs[bottom] = S*curv_low
    if np.isinf(d_up):
        matrix[top], rhs[top] = flow_up, 0.0
    else:
        matrix[top] = identity[top] + d_up*flow_up/root_up[:, None]
        rhs[top] = S*curv_up
    density = np.linalg.solve(matrix, rhs)

    def harmonic(values):
        return 2*np.mean(values*np.exp(-1j*theta))/amp

    from_low = flow_low @ density
    from_up = -(flow_up @ density)
    along_edge = S*R*(dx @ ((dx @ curv_low)/root_low))
    rate = (harmonic(from_low + along_edge)
            + harmonic(from_up)*np.exp(-1j*phase))
    return rate, np.mean(from_low + from_up), np.mean(density[top])


def fastest(rate_function, low, high):
    found = minimize_scalar(lambda x: -rate_function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-7})
    return found.x, -found.fun


# Stiffness from the orientation-dependent line energy of a bent step
p, angle = sp.symbols("p angle", real=True)
line_energy = 2 + sp.cos(3*angle)/7 + sp.sin(2*angle)/5
energy_density = line_energy.subs(angle, sp.atan(p))*sp.sqrt(1 + p**2)
stiffness_symbolic = line_energy + sp.diff(line_energy, angle, 2)
for slope in (0.0, 0.3, -0.8):
    direct = float(sp.diff(energy_density, p, 2).subs(p, slope).evalf())
    derived = float(stiffness_symbolic.subs(angle, sp.atan(slope)).evalf())
    assert abs(direct - derived/(1 + slope**2)**1.5) < 1e-10

# Dispersion relation against the full boundary problem
largest_error = 0.0
for x, phase, S, R in ((0.4, 0, 1.4, 0), (0.8, 0.7, 0.2, 0), (1.5, 2.0, 0.05, 0),
                       (2.5, 0, 0.0, 0), (2.0, np.pi, 1.0, 0), (0.9, 0, 0.5, 2.0)):
    computed, speed, far_density = solve_terrace(x, phase, S, R=R)
    expected = formula_rate(x, phase, S, R)
    error = abs(computed - expected)/(1 + abs(expected))
    largest_error = max(largest_error, error)
    assert error < 1e-5
    assert abs(speed - 1) < 1e-6 and abs(far_density - 0.5) < 1e-6

# The in-phase meander grows fastest
phase_rates = [solve_terrace(0.4, f, 1.4)[0].real for f in (0, 0.5, 1.5, np.pi)]
assert phase_rates[0] > 0 and np.all(np.diff(phase_rates) < 0)

# The drive comes from the one-sided capture
drive_lower = solve_terrace(0.8, 0, 0)[0].real
drive_equal = solve_terrace(0.8, 0, 0, d_low=0.0, d_up=0.0)[0].real
drive_upper = solve_terrace(0.8, 0, 0, d_low=np.inf, d_up=0.0)[0].real
assert drive_lower > 0.1 and abs(drive_equal) < 1e-5
assert abs(drive_upper + drive_lower) < 1e-5

# Long-wave reduction of the drive by finite attachment lengths
for d_low, d_up in ((0.0, 3.0), (0.2, 1.0), (1.0, 0.3)):
    factor = (d_up - d_low)/(1 + d_up + d_low)
    computed = solve_terrace(0.05, 0, 0, d_low, d_up)[0].real/(0.05**2/2)
    assert abs(computed - factor) < 0.01

# Long-wave series and selected wavelength
y = sp.symbols("y")
series = sp.series(y*sp.tanh(y) + 1/sp.cosh(y) - 1, y, 0, 6).removeO()
assert sp.simplify(series - y**2/2 + y**4/8) == 0
S_large = 1000.0
x_guess = 1/(2*np.sqrt(S_large))
x_peak, peak = fastest(lambda x: formula_rate(x, 0, S_large).real,
                       0.3*x_guess, 2*x_guess)
assert abs(x_peak/x_guess - 1) < 1e-3
assert abs(peak*16*S_large - 1) < 1e-3
x_zero = brentq(lambda x: formula_rate(x, 0, S_large).real, x_guess, 3*x_guess)
assert abs(x_zero/(np.sqrt(2)*x_guess) - 1) < 1e-3

# Worked example: round numbers, with fully kinked steps on Cu(111) in mind
temperature = 400.0        # K
terrace = 5.0              # nm
coverage_rate = 0.01       # monolayers per second
spacing = 0.256            # nm
attempt = 1e12             # 1/s
E_diffusion = 0.05         # eV
E_adatom = 0.75            # eV, from kink to terrace
stiffness = 0.2            # eV/nm, low: kink counting gives about 0.47
E_barrier = 0.20           # eV, extra barrier for descent
E_desorption = 3.0         # eV

kT = constants.k/constants.e*temperature
omega_area = np.sqrt(3)/2*spacing**2
flux = coverage_rate/omega_area
D = spacing**2*attempt*np.exp(-E_diffusion/kT)
c_eq = np.exp(-E_adatom/kT)/omega_area
gamma_length = omega_area*stiffness/kT
S = D*c_eq*gamma_length/(flux*terrace**3)
x_long = 1/(2*np.sqrt(S))
wave_long = 4*np.pi*np.sqrt(D*c_eq*gamma_length/(flux*terrace))
rate_long = omega_area*flux**2*terrace**3/(16*D*c_eq*gamma_length)
x_max, scaled_max = fastest(lambda x: formula_rate(x, 0, S).real, 0.02, 2.0)
wave_max = 2*np.pi*terrace/x_max
rate_max = coverage_rate*scaled_max
x_cut = brentq(lambda x: formula_rate(x, 0, S).real, x_max, 6.0)
direct_rate = coverage_rate*solve_terrace(x_max, 0, S)[0].real
assert abs(direct_rate/rate_max - 1) < 1e-3


def wave_and_time(S_value, R_value=0.0):
    x, w = fastest(lambda v: formula_rate(v, 0, S_value, R_value).real, 0.02, 2.0)
    return 2*np.pi*terrace/x, 1/(coverage_rate*w)


d_low = spacing
d_up = spacing*np.exp(E_barrier/kT)
x_bar, w_bar = fastest(lambda x: solve_terrace(
    x, 0, S, d_low/terrace, d_up/terrace)[0].real, 0.1, 1.0)
excess = flux*terrace**2/(2*D)/c_eq
desorption_length = np.sqrt(D*np.exp(E_desorption/kT)/attempt)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("largest error of dispersion formula in tests", largest_error, "", 2)
show("scaled drive at ql=0.8, lower capture only", drive_lower)
show("scaled drive at ql=0.8, upper capture only", drive_upper)
print(f"scaled drive at ql=0.8, equal capture: {abs(drive_equal):.1e} (magnitude)")
show("temperature", temperature, "K")
show("terrace width l", terrace, "nm")
show("deposition rate", coverage_rate, "monolayer/s")
show("atomic spacing", spacing, "nm")
show("attempt frequency", attempt, "1/s")
show("diffusion barrier", E_diffusion, "eV")
show("adatom formation energy", E_adatom, "eV")
show("step stiffness", stiffness, "eV/nm")
show("thermal energy kT", kT, "eV")
show("area per atom", omega_area, "nm2")
show("flux F", flux, "1/(nm2 s)")
show("diffusion coefficient D", D, "nm2/s")
show("equilibrium adatom density", c_eq, "1/nm2")
show("product D*c_eq", D*c_eq, "1/s")
show("capillary length Gamma", gamma_length, "nm")
show("stiffness parameter S", S)
show("step speed", omega_area*flux*terrace, "nm/s")
show("long-wave formula: wavelength", wave_long, "nm")
show("long-wave formula: growth time", 1/rate_long, "s")
show("long-wave formula: q*l at maximum", x_long)
show("geometric q^4 term / stiffness q^4 term", 1/(8*S))
show("full formula: q*l at maximum", x_max)
show("full formula: wavelength", wave_max, "nm")
show("full formula: growth rate", rate_max, "1/s")
show("full formula: growth time (factor e)", 1/rate_max, "s")
show("layers deposited in that time", coverage_rate/rate_max, "monolayers")
show("layers for tenfold amplitude", np.log(10)*coverage_rate/rate_max, "monolayers")
show("cutoff wavelength", 2*np.pi*terrace/x_cut, "nm")
show("part x*tanh(x) of rate", coverage_rate*x_max*np.tanh(x_max), "1/s")
show("part -1 of rate", -coverage_rate, "1/s")
show("part 1/cosh(x) of rate", coverage_rate/np.cosh(x_max), "1/s")
show("stiffness part of rate", -coverage_rate*S*x_max**3*np.tanh(x_max), "1/s")
show("direct 2D solution: growth rate", direct_rate, "1/s")
for shift in (-0.05, 0.05):
    wave, time = wave_and_time(S*np.exp(-shift/kT))
    print(f"formation energy {E_adatom+shift:.2f} eV: wavelength {wave:.1f} nm, "
          f"growth time {time:.0f} s")
show("extra descent barrier", E_barrier, "eV")
show("attachment length, lower side", d_low, "nm")
show("attachment length, upper side", d_up, "nm")
show("drive factor for these lengths",
     (d_up - d_low)/(terrace + d_up + d_low))
show("finite barriers: wavelength", 2*np.pi*terrace/x_bar, "nm")
show("finite barriers: growth time", 1/(coverage_rate*w_bar), "s")
for E_edge in (0.75, 0.65):
    R = spacing*attempt*np.exp(-E_edge/kT)/(D*c_eq*terrace)
    wave, time = wave_and_time(S, R)
    print(f"edge diffusion {E_edge:.2f} eV: R = {R:.3g}, "
          f"wavelength {wave:.1f} nm, growth time {time:.0f} s")
show("kink-barrier edge current / drive, order 2a/l", 2*spacing/terrace, "", 2)
show("largest relative supersaturation", excess, "", 3)
show("critical island radius", gamma_length/excess, "nm", 3)
show("desorption energy", E_desorption, "eV")
show("diffusion length before desorption", desorption_length, "nm", 2)
show("quasi-static parameter v*l/D", omega_area*flux*terrace**2/D, "", 2)
print("OK")
```

It prints:

```
largest error of dispersion formula in tests: 2.2e-08
scaled drive at ql=0.8, lower capture only: 0.2789
scaled drive at ql=0.8, upper capture only: -0.2789
scaled drive at ql=0.8, equal capture: 3.7e-11 (magnitude)
temperature: 400 K
terrace width l: 5 nm
deposition rate: 0.01 monolayer/s
atomic spacing: 0.256 nm
attempt frequency: 1e+12 1/s
diffusion barrier: 0.05 eV
adatom formation energy: 0.75 eV
step stiffness: 0.2 eV/nm
thermal energy kT: 0.03447 eV
area per atom: 0.05676 nm2
flux F: 0.1762 1/(nm2 s)
diffusion coefficient D: 1.536e+10 nm2/s
equilibrium adatom density: 6.258e-09 1/nm2
product D*c_eq: 96.14 1/s
capillary length Gamma: 0.3293 nm
stiffness parameter S: 1.438
step speed: 0.05 nm/s
long-wave formula: wavelength: 75.33 nm
long-wave formula: growth time: 2300 s
long-wave formula: q*l at maximum: 0.417
geometric q^4 term / stiffness q^4 term: 0.08695
full formula: q*l at maximum: 0.4172
full formula: wavelength: 75.31 nm
full formula: growth rate: 0.0004229 1/s
full formula: growth time (factor e): 2365 s
layers deposited in that time: 23.65 monolayers
layers for tenfold amplitude: 54.45 monolayers
cutoff wavelength: 52.52 nm
part x*tanh(x) of rate: 0.001646 1/s
part -1 of rate: -0.01 1/s
part 1/cosh(x) of rate: 0.009189 1/s
stiffness part of rate: -0.0004118 1/s
direct 2D solution: growth rate: 0.0004229 1/s
formation energy 0.70 eV: wavelength 155.6 nm, growth time 9877 s
formation energy 0.80 eV: wavelength 36.3 nm, growth time 598 s
extra descent barrier: 0.2 eV
attachment length, lower side: 0.256 nm
attachment length, upper side: 84.75 nm
drive factor for these lengths: 0.9388
finite barriers: wavelength: 77.83 nm
finite barriers: growth time: 2693 s
edge diffusion 0.75 eV: R = 0.189, wavelength 82.6 nm, growth time 2821 s
edge diffusion 0.65 eV: R = 3.44, wavelength 159.9 nm, growth time 10383 s
kink-barrier edge current / drive, order 2a/l: 0.1
largest relative supersaturation: 0.0229
critical island radius: 14.4 nm
desorption energy: 3 eV
diffusion length before desorption: 9.8e+17 nm
quasi-static parameter v*l/D: 1.6e-11
OK
```
